# Why diffuse basis sets turn N2- into a free electron: verification in Python

```python
"""
Result under test: for unbound N2-, the lowest energy in ever more diffuse
bases tends to neutral N2 plus a free electron of zero energy. The Pi_g
resonance is instead a complex pole E_r - i*Gamma/2 at higher energy.

Symbols: a = Gaussian exponent (bohr^-2); frozen = attachment energy with
neutral orbitals; relaxed = UHF anion minus RHF neutral; free = lowest kinetic
energy in the added l=2 Gaussians alone; W = (r-r0)^2 outside r0, zero inside;
wall = strength of a real confining potential wall*W; theta = angle by which
the radial coordinate is turned into the complex plane outside r0.
Internal units are atomic units; printed energies are eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import newton
from scipy.special import erf, spherical_jn, spherical_yn
from pyscf import gto, scf

EV = const.physical_constants["Hartree energy in eV"][0]
ANG = const.physical_constants["Bohr radius"][0] * 1e10
BOND = 1.10


def molecule(basis, exponents=(), charge=0, bond=BOND):
    atoms = [("N", (0, 0, -bond / 2)), ("N", (0, 0, bond / 2))]
    bases = {"N": basis}
    if len(exponents):
        atoms.append(("ghost-H", (0, 0, 0)))
        bases["ghost-H"] = [[2, [float(a), 1.0]] for a in exponents]
    return gto.M(atom=atoms, basis=bases, charge=charge, spin=abs(charge),
                 symmetry="D2h", unit="Angstrom", verbose=0)


def neutral_field(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf, np.asarray(mf.get_fock())


def pi_g_roots(mol, fock):
    block = mol.symm_orb[mol.irrep_name.index("B2g")]
    overlap = block.T @ mol.intor("int1e_ovlp") @ block
    energies, vectors = eigh(block.T @ fock @ block, overlap)
    return energies, block @ vectors


def free_root(exponents):
    a, b = np.meshgrid(exponents, exponents)
    overlap = (2 * np.sqrt(a * b) / (a + b)) ** 3.5
    return eigh(7 * a * b / (a + b) * overlap, overlap, eigvals_only=True)[0]


# Diffuse-basis ladder
print(f"N2 bond length: {BOND:.2f} angstrom")
print("Ladder: energies in eV, rms radius in angstrom, a_min in bohr^-2")
print("basis          a_min    frozen  relaxed   free   kinetic  radius  valence_wt")
ladder = [("cc-pvdz", 0), ("aug-cc-pvdz", 0), ("aug-cc-pvdz", 2),
          ("aug-cc-pvdz", 4), ("aug-cc-pvdz", 6), ("aug-cc-pvdz", 8)]
valence_mol = valence = None
anion_totals, relaxed_list, frozen_list, radii = [], [], [], []
for basis, count in ladder:
    exponents = 0.032 / 2.0 ** np.arange(count)
    mol = molecule(basis, exponents)
    mf, fock = neutral_field(mol)
    roots, orbitals = pi_g_roots(mol, fock)
    orbital, frozen = orbitals[:, 0], roots[0]
    if valence is None:
        valence_mol, valence = mol, orbital.copy()
    cross = gto.intor_cross("int1e_ovlp", valence_mol, mol)
    weights = (valence @ cross @ orbitals) ** 2
    density = np.asarray(mf.make_rdm1())
    trial = np.array([density / 2 + np.outer(orbital, orbital), density / 2])
    anion = scf.UHF(molecule(basis, exponents, charge=-1))
    anion._eri = mf._eri
    anion.conv_tol = 1e-10
    anion.max_cycle = 150
    anion.irrep_nelec = {"Ag": (3, 3), "B1u": (2, 2), "B2u": (1, 1),
                         "B3u": (1, 1), "B2g": (1, 0)}
    determinant_gap = anion.energy_tot(dm=trial) - mf.e_tot
    assert abs(determinant_gap - frozen) < 1e-7
    anion.kernel(dm0=trial)
    assert anion.converged
    relaxed = anion.e_tot - mf.e_tot
    assert relaxed <= frozen + 1e-6
    second_moments = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
    r_squared = sum(second_moments[i, i] for i in range(3))
    radius = np.sqrt(orbital @ r_squared @ orbital)
    kinetic = orbital @ mol.intor("int1e_kin") @ orbital
    free = free_root(exponents) if count else np.nan
    name = basis + (f"+{count}d" if count else "")
    smallest = f"{exponents[-1]:.5f}" if count else "-"
    free_text = f"{free * EV:.4f}" if count else "-"
    print(f"{name:14s} {smallest:>7s} {frozen*EV:8.4f} {relaxed*EV:8.4f} "
          f"{free_text:>8s} {kinetic*EV:8.4f} {radius*ANG:7.2f} {weights[0]:10.2e}")
    anion_totals.append(anion.e_tot)
    relaxed_list.append(relaxed)
    frozen_list.append(frozen)
    radii.append(radius)

assert np.all(np.diff(anion_totals) < 1e-7)
assert 0 < relaxed < 0.05 / EV
assert abs(frozen / free - 1) < 0.02 and abs(relaxed / free - 1) < 0.02
assert abs(kinetic / frozen - 1) < 0.02 and weights[0] < 1e-4
centroid = weights @ roots
assert abs(centroid - frozen_list[0]) < 0.3 / EV
print(f"Ratio relaxed/free in last basis: {relaxed / free:.5f}")
print(f"Mean energy of valence pi* in last basis: {centroid * EV:.3f} eV")

# One diffuse d function in the field of the neutral molecule
charges, positions = mol.atom_charges(), mol.atom_coords()
quadrupole = np.sum(charges * positions[:, 2] ** 2) - np.sum(
    density * (3 * second_moments[2, 2] - r_squared)) / 2
d_xz = [i for i, label in enumerate(mol.ao_labels(fmt=None))
        if label[0] == 2 and "xz" in label[3]]
index, exponent = d_xz[5], exponents[5]
trial_energy = fock[index, index]
trial_kinetic = mol.intor("int1e_kin")[index, index]
interaction = trial_energy - trial_kinetic
mean_inverse_cube = 8 / (15 * np.sqrt(np.pi)) * (2 * exponent) ** 1.5
tail = -quadrupole / 7 * mean_inverse_cube
assert abs(trial_kinetic / (3.5 * exponent) - 1) < 1e-8
assert abs(r_squared[index, index] * 4 * exponent / 7 - 1) < 1e-8
assert abs(interaction / tail - 1) < 0.05
print(f"N2 quadrupole (RHF): {quadrupole:.4f} atomic units")
print(f"Single d function, exponent: {exponent:.5f} bohr^-2")
print(f"  kinetic energy: {trial_kinetic * EV:.6f} eV")
print(f"  interaction with N2, computed: {interaction * EV:.3e} eV")
print(f"  interaction with N2, quadrupole formula: {tail * EV:.3e} eV")

# Resonance basis on a spherical grid outside the molecule
onset = 6.0
resonance_exponents = 0.26 / 1.6 ** np.arange(10)
mol = molecule("aug-cc-pvdz", resonance_exponents)
mf, fock = neutral_field(mol)
_, basis_vectors = pi_g_roots(mol, fock)
x, wx = np.polynomial.legendre.leggauss(100)
cosine, wc = np.polynomial.legendre.leggauss(14)
r = onset + (x + 1) * (60 - onset) / 2
wr = wx * (60 - onset) / 2
phi = (np.arange(8) + 0.5) * np.pi / 4
R, C, P = np.meshgrid(r, cosine, phi, indexing="ij")
sine = np.sqrt(1 - C**2)
direction = np.stack([sine * np.cos(P), sine * np.sin(P), C], axis=-1)
points = (R[..., None] * direction).reshape(-1, 3)
ao = mol.eval_gto("GTOval_sph_deriv1", points)
values = ao[0] @ basis_vectors
radial_ao = sum(direction.reshape(-1, 3)[:, i, None] * ao[i + 1] for i in range(3))
slopes = radial_ao @ basis_vectors
solid_angle = wc[None, :, None] * np.full((len(r), 1, 8), np.pi / 4)
measure = ((wr * r**2 * (r - onset)**2)[:, None, None] * solid_angle).ravel()
W = values.T @ (measure[:, None] * values)
H = basis_vectors.T @ fock @ basis_vectors
valence_part = valence @ gto.intor_cross("int1e_ovlp", valence_mol, mol) @ basis_vectors

# Radial d-wave parts u(r) = r R(r) of the basis and their derivatives
harmonic = np.sqrt(15 / (4 * np.pi)) * sine * C * np.cos(P) * solid_angle
shape = (len(r), -1, values.shape[1])
R_part = np.einsum("ra,ran->rn", harmonic.reshape(len(r), -1), values.reshape(shape))
R_slope = np.einsum("ra,ran->rn", harmonic.reshape(len(r), -1), slopes.reshape(shape))
u = r[:, None] * R_part
du = R_part + r[:, None] * R_slope
W_d_wave = u.T @ ((wr * (r - onset)**2)[:, None] * u)
assert np.linalg.norm(W - W_d_wave) < 0.05 * np.linalg.norm(W)


# First road: smooth exterior complex scaling
def scaled_root(theta, turn=3.0):
    """Root richest in valence pi* after r -> F(r) outside the onset."""
    s = r - onset
    factor = np.exp(1j * theta) - 1
    bell = np.exp(-(s / turn)**2)
    q = 1 + factor * (1 - bell)
    dq = factor * 2 * s / turn**2 * bell
    F = r + factor * (s - turn * np.sqrt(np.pi) / 2 * erf(s / turn))
    g = du / np.sqrt(q)[:, None] - u * (dq / (2 * q**1.5))[:, None]
    scaled = g.T @ ((wr / (2 * q))[:, None] * g) + u.T @ ((3 * wr / F**2)[:, None] * u)
    plain = du.T @ ((wr / 2)[:, None] * du) + u.T @ ((3 * wr / r**2)[:, None] * u)
    energies, vectors = np.linalg.eig(H + scaled - plain)
    vectors = vectors / np.sqrt(np.sum(vectors**2, axis=0))
    return energies[np.argmax(abs(valence_part @ vectors) ** 2)]


angles = np.arange(15, 41)
track = np.array([scaled_root(np.radians(angle)) for angle in angles])
best = np.argmin(abs(track[2:] - track[:-2])) + 1
scaled_pole = track[best]
print("Scaling angle (degrees), E_r and Gamma (eV):")
for angle in (20, 25, 30, 35):
    pole = track[angle - angles[0]]
    print(f"  {angle:d}  {pole.real*EV:7.3f}  {-2*pole.imag*EV:7.3f}")

# Second road: real walls, free d waves, continuation of k^5 cot(delta)
samples = []
for wall in np.geomspace(0.002, 0.03, 16):
    for energy in np.linalg.eigvalsh(H + wall * W)[:3]:
        if not 2.0 / EV < energy < 6.5 / EV:
            continue
        k = np.sqrt(2 * energy)
        end = onset + np.sqrt(energy / wall) + 4 * (2 * wall) ** -0.25

        def radial(s, y):
            potential = 6 / s**2 + 2 * wall * (s - onset)**2 - 2 * energy
            return [y[1], potential * y[0]]

        slope = -np.sqrt(6 / end**2 + 2 * wall * (end - onset)**2 - 2 * energy)
        solution = solve_ivp(radial, (end, onset), [1e-8, 1e-8 * slope],
                             rtol=1e-7, atol=1e-15)
        L = solution.y[1, -1] / solution.y[0, -1]
        z = k * onset
        f, g = z * spherical_jn(2, z), z * spherical_yn(2, z)
        df = spherical_jn(2, z) + z * spherical_jn(2, z, derivative=True)
        dg = spherical_yn(2, z) + z * spherical_yn(2, z, derivative=True)
        samples.append((energy, (L * g - k * dg) / (L * f - k * df)))
samples = np.array(sorted(samples))
energy, cotangent = samples.T
k_fifth = (2 * energy) ** 2.5
fit = np.polyfit(energy, k_fifth * cotangent, 3,
                 w=1 / (k_fifth * (1 + cotangent**2)))
phase = np.arctan2(1, cotangent)
fitted_phase = np.arctan2(k_fifth, np.polyval(fit, energy))
phase_error = np.sqrt(np.mean(np.sin(phase - fitted_phase) ** 2))
start = energy[np.argmin(abs(cotangent))] - 0.02j
phase_pole = newton(lambda e: np.polyval(fit, e) - 1j * (2 * e) ** 2.5,
                    start, maxiter=100)

print(f"Onset r0: {onset * ANG:.3f} angstrom; best angle: {angles[best]:d} degrees")
print(f"Complex scaling: E_r = {scaled_pole.real*EV:.3f} eV, "
      f"Gamma = {-2*scaled_pole.imag*EV:.3f} eV")
print(f"Phase shifts: E_r = {phase_pole.real*EV:.3f} eV, "
      f"Gamma = {-2*phase_pole.imag*EV:.3f} eV")
print(f"Phase samples: {len(energy)}; rms misfit: {phase_error:.4f} rad")
# Finite Gaussian bases and the neglected l=4 wave limit the agreement.
assert phase_error < 0.1
plateau = track[(angles >= 25) & (angles <= 35)]
assert np.max(abs(plateau - scaled_pole)) < 0.3 / EV
assert abs(scaled_pole.real - phase_pole.real) < 0.3 / EV
assert abs(2 * (scaled_pole.imag - phase_pole.imag)) < 0.3 / EV
assert scaled_pole.imag < 0 and scaled_pole.real > 10 * relaxed
width_joule = -2 * scaled_pole.imag * EV * const.e
print(f"Lifetime hbar/Gamma: {const.hbar / width_joule * 1e15:.3f} fs")

# Sizes of effects outside the fixed-nuclei static-exchange model
step = 0.02
bond_data = []
for bond in (BOND - step, BOND, BOND + step):
    small = molecule("cc-pvdz", bond=bond)
    small_mf, small_fock = neutral_field(small)
    bond_data.append((small_mf.e_tot, pi_g_roots(small, small_fock)[0][0]))
bond_data = np.array(bond_data)
h = step / ANG
curvature = (bond_data[0, 0] - 2 * bond_data[1, 0] + bond_data[2, 0]) / h**2
reduced_mass = 14.003 * const.atomic_mass / const.m_e / 2
frequency = np.sqrt(curvature / reduced_mass)
amplitude = 1 / np.sqrt(2 * reduced_mass * frequency)
gradient = (bond_data[2, 1] - bond_data[0, 1]) / (2 * h)
print(f"Relaxation of compact anion, cc-pVDZ: "
      f"{(frozen_list[0] - relaxed_list[0]) * EV:.3f} eV")
print(f"Zero-point rms bond change: {amplitude * ANG:.4f} angstrom")
print(f"Resulting pi* energy spread: {abs(gradient) * amplitude * EV:.3f} eV")
pressure_mtorr, gas_temperature = 10.0, 300.0
pressure = pressure_mtorr * 1e-3 * const.atm / 760
spacing = (pressure / (const.k * gas_temperature)) ** (-1 / 3) * 1e10
spacing_energy = 49 / 8 / (spacing / ANG) ** 2
print(f"Gas: {pressure_mtorr:.0f} mTorr, {gas_temperature:.0f} K")
print(f"Molecular spacing: {spacing:.1f} angstrom")
print(f"Last electron radius/spacing: {radii[-1] * ANG / spacing:.4f}")
print(f"d-Gaussian energy at radius = spacing: {spacing_energy * EV:.3e} eV")
print("verified")
```

Output:

```
N2 bond length: 1.10 angstrom
Ladder: energies in eV, rms radius in angstrom, a_min in bohr^-2
basis          a_min    frozen  relaxed   free   kinetic  radius  valence_wt
cc-pvdz              -   4.7464   3.7452        -  48.1960    1.19   1.00e+00
aug-cc-pvdz          -   3.3699   2.7732        -  25.3949    2.21   6.63e-01
aug-cc-pvdz+2d 0.01600   1.2396   1.2395   1.3370   1.3947    6.35   7.39e-03
aug-cc-pvdz+4d 0.00400   0.3105   0.3105   0.3135   0.3110   12.85   4.83e-05
aug-cc-pvdz+6d 0.00100   0.0775   0.0775   0.0776   0.0775   25.73   4.65e-07
aug-cc-pvdz+8d 0.00025   0.0194   0.0194   0.0194   0.0194   51.46   5.97e-09
Ratio relaxed/free in last basis: 1.00002
Mean energy of valence pi* in last basis: 4.572 eV
N2 quadrupole (RHF): -0.9001 atomic units
Single d function, exponent: 0.00100 bohr^-2
  kinetic energy: 0.095240 eV
  interaction with N2, computed: 9.027e-05 eV
  interaction with N2, quadrupole formula: 9.417e-05 eV
Scaling angle (degrees), E_r and Gamma (eV):
  20    3.699    1.145
  25    3.723    1.172
  30    3.732    1.178
  35    3.735    1.179
Onset r0: 3.175 angstrom; best angle: 38 degrees
Complex scaling: E_r = 3.736 eV, Gamma = 1.178 eV
Phase shifts: E_r = 3.729 eV, Gamma = 1.183 eV
Phase samples: 33; rms misfit: 0.0013 rad
Lifetime hbar/Gamma: 0.559 fs
Relaxation of compact anion, cc-pVDZ: 1.001 eV
Zero-point rms bond change: 0.0307 angstrom
Resulting pi* energy spread: 0.443 eV
Gas: 10 mTorr, 300 K
Molecular spacing: 1459.2 angstrom
Last electron radius/spacing: 0.0353
d-Gaussian energy at radius = spacing: 2.192e-05 eV
verified
```
